# Wannier–Stark ladders of a chain with two sites per cell

An electron moves on an infinite chain of cells of length $d$, numbered by $n=0,\pm1,\pm2,\dots$. Each cell holds a site A at $x=nd+x_A$ and a site B at $x=nd+x_B$, with $x_A<x_B$. Hopping links nearest neighbours, with real matrix elements $-t_1$ between $A_n$ and $B_n$ and $-t_2$ between $B_n$ and $A_{n+1}$. Both $t_1$ and $t_2$ are nonzero unless stated otherwise. A uniform field of strength $F$ along $+x$ gives the electron, of charge $-e$, the potential energy $eFx$. This is one-electron theory, with no scattering and no other bands.

The energy drop across one cell is $f=eFd>0$. The energies of the two sites in cell 0, field energy included, are $a=\varepsilon_A+eFx_A$ and $b=\varepsilon_B+eFx_B$. In cell $n$ they are $a+nf$ and $b+nf$.

## (a) What does translation alone tell us?

**Problem.** Write the equations for the amplitudes $A_n,B_n$ of a state of energy $E$. What follows from moving a solution by one cell?

**Solution.** Each site is coupled to its two neighbours, so

$$(a+nf)A_n-t_1B_n-t_2B_{n-1}=EA_n,$$
$$(b+nf)B_n-t_1A_n-t_2A_{n+1}=EB_n .$$

Let $A'_n=A_{n-1}$ and $B'_n=B_{n-1}$, the same state moved one cell up the potential. Writing the equations for cell $n-1$ and adding $f$ times the amplitude to both sides gives

$$(a+nf)A'_n-t_1B'_n-t_2B'_{n-1}=(E+f)A'_n,$$

and likewise for B. If $E$ is an eigenvalue, so is $E+mf$ for every integer $m$. Such a set is a Wannier–Stark ladder.

This does not show that any eigenvalue exists, how many different ladders there are, or whether a continuous spectrum lies beside them.

## (b) From a difference equation to a differential equation

**Problem.** Use $\varphi_A(k)=\sum_n e^{-ikn}A_n$ and $\varphi_B(k)=\sum_n e^{-ikn}B_n$ to rewrite the problem. Which boundary condition holds?

**Solution.** Multiply the equations by $e^{-ikn}$ and sum over $n$. Three sums are needed:

$$\sum_n e^{-ikn}B_{n-1}=e^{-ik}\varphi_B,\qquad \sum_n e^{-ikn}A_{n+1}=e^{ik}\varphi_A,$$
$$\sum_n n\,e^{-ikn}A_n=i\frac{d\varphi_A}{dk}.$$

The last holds because $i\,d/dk$ acting on $e^{-ikn}$ brings down $i(-in)=n$. With $\varphi=(\varphi_A,\varphi_B)^T$,

$$\left[h(k)+if\frac{d}{dk}\right]\varphi=E\varphi,\qquad
h(k)=\begin{pmatrix}a&-(t_1+t_2e^{-ik})\\-(t_1+t_2e^{ik})&b\end{pmatrix}.$$

The derivative is legitimate. In the equations of part (a), $nf$ times the amplitude equals $E$ times the amplitude minus terms with bounded coefficients. For a normalizable state the right side is square-summable, hence so are $nA_n$ and $nB_n$. Then $\varphi$ has a square-integrable derivative on the circle, so it is continuous there and

$$\varphi(2\pi)=\varphi(0).$$

Conversely, a solution obeying this condition extends smoothly around the circle, because $h$ is smooth and periodic. Its Fourier coefficients fall faster than any power of $1/|n|$, and they form a normalizable solution of the chain equations.

## (c) The allowed energies

**Problem.** Solve the equation and find how many ladders there are.

**Solution.** Rearranged, the equation is $\varphi'=(i/f)(h-E)\varphi$. The number $E$ commutes with $h$, so its effect is a phase factor:

$$\varphi(k)=e^{-iEk/f}\,U(k)\,v,\qquad U'=\frac{i}{f}h(k)U,\quad U(0)=1,\quad v=\varphi(0).$$

The matrix $U(k)$ is unitary, since $h^\dagger=h$ gives

$$\frac{d}{dk}(U^\dagger U)=U^\dagger\left(-\frac{i}{f}h^\dagger+\frac{i}{f}h\right)U=0 .$$

The boundary condition becomes

$$U(2\pi)\,v=e^{2\pi iE/f}\,v .$$

A unitary $2\times2$ matrix has two orthonormal eigenvectors $v_1,v_2$, with eigenvalues $e^{i\theta_1},e^{i\theta_2}$. Hence $2\pi E/f=\theta_j+2\pi m$, or

$$E_{j,m}=f\left(\frac{\theta_j}{2\pi}+m\right),\qquad j=1,2,\quad m\in\mathbb Z .$$

There are two ladders, one for each dimension of the matrix, and each has spacing $f=eFd$. Part (e) will show that they are distinct.

## (d) Is there anything else in the spectrum?

**Problem.** Show that these states are complete and that no continuum exists.

**Solution.** Insert $E_{j,m}$ into the solution and separate the part that depends on $m$:

$$\varphi_{j,m}(k)=e^{-imk}w_j(k),\qquad w_j(k)=e^{-i\theta_jk/2\pi}U(k)v_j .$$

Because $U(k)$ is unitary, $w_1(k)$ and $w_2(k)$ are orthonormal at every $k$. Therefore

$$\frac1{2\pi}\int_0^{2\pi}\varphi_{j,m}^\dagger\varphi_{j',m'}\,dk
=\delta_{jj'}\frac1{2\pi}\int_0^{2\pi}e^{i(m-m')k}dk=\delta_{jj'}\delta_{mm'} .$$

Now take any square-integrable two-component function $g(k)$. At each $k$ it can be written $g=c_1w_1+c_2w_2$ with $c_j=w_j^\dagger g$. Since $|c_j|\le|g|$, each $c_j$ is square-integrable and has a Fourier series in the functions $e^{-imk}$. So $g$ is a sum of the $\varphi_{j,m}$, and the set is complete.

The Hamiltonian is thus diagonal in a complete orthonormal basis. If $E$ differs from every $E_{j,m}$, it has a nonzero distance $D$ from them, because the levels do not accumulate at any finite energy. Then $(H-E)^{-1}$ exists, with norm $1/D$, and $E$ is not in the spectrum. The two ladders are the whole spectrum.

## (e) Where the ladders lie, and their order

**Problem.** Find the centre of symmetry of the two ladders, and show that their rungs strictly alternate.

**Solution.** For a linear equation $U'=MU$ the determinant obeys $(\det U)'=(\mathrm{Tr}\,M)\det U$. Here $\mathrm{Tr}\,M=i(a+b)/f$, independent of $k$, so

$$\det U(2\pi)=e^{2\pi i(a+b)/f}.$$

Define $W=e^{-i\pi(a+b)/f}U(2\pi)$. The prefactor enters the determinant of a $2\times2$ matrix squared, so $\det W=1$. The eigenvalues of $W$ are then $e^{\pm i\alpha}$ with $0\le\alpha\le\pi$. Setting $\delta=f\alpha/2\pi$ gives

$$\boxed{E=\frac{a+b}{2}\pm\delta+mf},\qquad \cos\frac{2\pi\delta}{f}=\frac12\mathrm{Tr}\,W,\qquad 0\le\delta\le\frac f2 .$$

The ladders would coincide if $\delta=0$ or $\delta=f/2$. To exclude this, number the sites along the chain by $j$, with energies $V_j$ and hopping $-\tau_j$ from $j$ to $j+1$. Suppose $u$ and $v$ are normalizable solutions with the same $E$:

$$V_ju_j-\tau_ju_{j+1}-\tau_{j-1}u_{j-1}=Eu_j,$$

and the same for $v$. Multiply the first by $v_j$, the second by $u_j$, and subtract. The terms in $V_j$ and $E$ cancel, which leaves

$$C_j=C_{j-1},\qquad C_j=\tau_j(u_{j+1}v_j-u_jv_{j+1}).$$

So $C_j$ is constant along the chain. It tends to zero at infinity because $u$ and $v$ are normalizable, hence it is zero everywhere. The pairs $(u_j,u_{j+1})$ and $(v_j,v_{j+1})$ are then proportional. Since no $\tau_j$ vanishes, one such pair fixes the whole solution, and $u$ is proportional to $v$. Every level is therefore simple, whereas coinciding ladders would supply two orthogonal states at one energy. Hence $0<\delta<f/2$.

Measured from $(a+b)/2$, the levels run $\dots,-\delta,\ +\delta,\ f-\delta,\ f+\delta,\dots$. The signs alternate, and neighbouring distances are $2\delta$ and $f-2\delta$ in turn. Every half-open energy interval of length $f$ holds one rung of each ladder.

As a test, twelve chains of 91 cells were diagonalized directly, with random $a,b$ between $-f$ and $f$ and $t_1,t_2$ between $0.2f$ and $2f$. Over the ten field drops around the middle of each spectrum the number of levels agreed with the formula, and the largest energy difference was $7\times10^{-13}f$.

## (f) Limiting cases

**Problem.** Examine (i) $t_2=0$, (ii) the uniform chain, and (iii) $f=0$.

**Solution.** (i) The chain falls into separate pairs. Diagonalizing one pair gives

$$E=\frac{a+b}2\pm R+mf,\qquad R=\sqrt{\left(\frac{a-b}2\right)^2+t_1^2}.$$

There are still two ladders of spacing $f$, but the proof of strict alternation fails because every second $\tau_j$ vanishes. The ladders coincide whenever $2R$ is a multiple of $f$.

Take $a=-b=0.3f$ and $t_1=0.4f$, so that $R=0.5f$. The upper state of pair $n$ is then degenerate with the lower state of pair $n+1$. A small $t_2$ joins $B_n$ to $A_{n+1}$. The upper state has weight $\frac12[1-(a-b)/2R]=0.2$ on B, and the lower state has the same weight on A. For $t_2=0.2f$ the coupling has size $t_2\sqrt{0.2\times0.2}=0.04f$, so first-order degenerate perturbation theory gives a splitting of $0.08f$. Direct diagonalization gives zero without $t_2$ and $0.078f$ with it.

(ii) Let $t_1=t_2$, $\varepsilon_A=\varepsilon_B$ and $x_B-x_A=d/2$. Then $b=a+f/2$, and a move by one site shifts the Hamiltonian by $f/2$. The spectrum must map onto itself under this shift. A ladder of spacing $f$ cannot map onto itself, so each maps onto the other. This requires $2\delta=f/2$, or $\delta=f/4$. The two ladders then look like one ladder of spacing $f/2$, as expected when the true cell has length $d/2$. Diagonalization with $t_1=t_2=0.8f$ gives level steps of $0.500000f$.

(iii) At $f=0$ the derivative disappears from the equation in $k$ and the argument ends. The Hamiltonian then multiplies $\varphi$ by $h(k)$, and the spectrum is the two bands

$$E_\pm(k)=\frac{a+b}2\pm\sqrt{\left(\frac{a-b}2\right)^2+t_1^2+t_2^2+2t_1t_2\cos k}.$$

For any $f>0$, however small, the spectrum is discrete.

## (g) A superlattice with two wells per cell

**Problem.** A GaAs/AlGaAs superlattice has two 5 nm wells per cell, separated by barriers of 2 nm and 4 nm in turn. Take rough values: masses $0.067\,m_e$ (well) and $0.092\,m_e$ (barrier), and barrier height 250 meV. The field is 10 kV/cm. Find the ladders and judge the two-site model.

**Solution.** *Parameters.* The cell length is $d=5+2+5+4=16$ nm, and the well centres in a cell are 7 nm apart. A field of 10 kV/cm corresponds to 1 meV/nm, so $f=16$ meV. With $x=0$ in the middle of a thin barrier, and energies measured from the common well level, $a=-3.5$ meV and $b=+3.5$ meV.

Without the field, the effective-mass equation is solved layer by layer, with $\psi$ and $\psi'/m$ continuous at the interfaces. The edges of the lowest two minibands are 61.25, 66.53, 84.47 and 93.62 meV. By part (f), with equal site energies, the two-site edges lie at $\pm(t_1+t_2)$ and $\pm(t_1-t_2)$ from the well level. Hence

$$t_1+t_2=\frac{93.62-61.25}2=16.19,\qquad t_1-t_2=\frac{84.47-66.53}2=8.97\ \text{meV}.$$

This gives $t_1=12.58$ meV and $t_2=3.61$ meV. The mean of the four edges puts the well level at 76.47 meV. This fit is a compromise: the computed minibands are 5.28 and 9.15 meV wide, whereas the two-site model makes both 7.21 meV wide and so misses each edge by 0.97 meV.

*Ladders.* Integrating $U$ over the circle gives $\frac12\mathrm{Tr}\,W=0.5556$, so

$$\delta=\frac{16}{2\pi}\arccos(0.5556)=2.50\ \text{meV}.$$

The rungs lie at $76.47\pm2.50+16m$ meV, for example at 73.97 and 78.97 meV. Neighbouring distances are 5.0 and 11.0 meV in turn, and each ladder has spacing 16 meV, or 0.016 eV.

*Where the states sit.* The two rungs 5 meV apart do not belong to the same pair of wells. For $t_2=0$, $R=\sqrt{3.5^2+12.58^2}=13.06$ meV. The lower state of pair $+1$ lies at $16-13.06=+2.94$ meV from the well level, and the upper state of pair $-1$ at $-2.94$ meV. With $t_2$ restored, the two-site model gives the rung at 78.97 meV 92% of its weight in cell $+1$ and mean position $+14.0$ nm. In this model the rung at 73.97 meV has the same weight in cell $-1$ and mean position $-14.0$ nm.

The change from 2.94 to 2.50 meV follows from level repulsion. The lower pair state has weight $p=\frac12(1+3.5/13.06)=0.634$ on A and $q=0.366$ on B; in the upper state these are exchanged. To second order in $t_2$, the contributions from lower states of the two neighbouring pairs cancel, having equal numerators $t_2^2pq$ and opposite denominators $\pm f$. The upper states remain:

$$\Delta E=-t_2^2\left[\frac{p^2}{2R-f}+\frac{q^2}{2R+f}\right]
=-13.0\left[\frac{0.402}{10.1}+\frac{0.134}{42.1}\right]\approx-0.56\ \text{meV}.$$

Without intermediate rounding, this gives 2.39 meV. Higher orders in $t_2$ account for the remaining 0.11 meV.

*Error of the two-site model.* The effective-mass equation was also solved on a grid for seven cells in the field, without reduction to two sites. Its six central levels differ from the nearest two-site rungs by at most 0.12 meV, and its same-ladder spacings are 16.0 meV. Halving the grid step from 0.1 to 0.05 nm moves these levels by at most 0.03 meV, and about 0.01 meV of grid error remains. In the limit of zero step the largest difference is 0.11 meV, and the shorter rung distance is 5.15 meV against the two-site 5.0 meV.

An infinite layered structure also has higher minibands, into which an electron can tunnel. In the gap below the third miniband the field-free wave changes by a factor $e^{\pm\lambda(E)}$ per cell, and the field sweeps the local energy by $f$ per cell. The WKB escape probability per Bloch period $h/f$ (with $h$ Planck's constant), the time in which the field carries $k$ once around the circle, is $P=\exp[-(2/f)\int\lambda\,dE]$, taken across the gap. It is about $4\times10^{-19}$, so this escape is negligible here.

*The real case.* The masses and barrier height are roughly those of a barrier with 30% aluminium, and the field is about 0.025 of a rough breakdown field of 400 kV/cm. Motion parallel to the layers adds kinetic energy, so each rung is the bottom of a subband. Perfect periodicity is an idealization, and small changes of width matter: widening all wells by 0.28 nm, roughly one monolayer, lowers the well level by 4.8 meV. If only one cell has both wells wider by this amount, its two rungs are lowered by roughly 3.5 and 5 meV. This is comparable with the 5 meV distance between the ladders. In optical spectra, electron–hole attraction also matters; at a separation of one cell length it is about 7 meV, which is a scale rather than a calculated shift. A rough scattering time of 0.5 ps broadens levels by $\hbar/\tau\approx1.3$ meV, less than either rung distance. Nonparabolicity makes the well mass grow with energy and lowers the barrier mass at energies below the barrier edge. Raising the well mass alone by 5%, its increase at the well level, changes the 5.0 meV distance by about $+0.7$ meV; letting it vary with energy brings the change to about $+1.1$ meV. The barrier mass acts the other way: with a rough barrier band gap of 1.87 eV it alone gives about $-1.6$ meV, and both masses together give about $-0.5$ meV. Even the sign of the correction therefore depends on treating both layers. The spacing $f$ stays the same, since periodicity is preserved. At 10 K, an in-plane energy $k_BT=0.86$ meV changes that distance by only $-0.01$ meV through the mass mismatch. With $10^9$ carriers per cm² in each cell, the in-plane Fermi energy of 0.04 meV is well below $k_BT$, so the carriers are nondegenerate. If their charge is not compensated, the field changes by 0.14 kV/cm from one cell to the next, or 1.4%, and the local spacing by about 0.2 meV. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Random chains: worst formula error = 7.4e-13 f
Tuned dimers, t2=0: smallest level gap = 0.0e+00 f
Same dimers, t2=0.2 f: smallest level gap = 0.0780 f
Uniform chain: mean level step = 0.500000 f
Inputs (rough): masses well 0.067, barrier 0.092 m_e
Barrier height = 250 meV; field = 10 kV/cm
Well 5.0, thin barrier 2.0, wide barrier 4.0 nm
Cell length = 16.0 nm; A-B distance in cell = 7.0 nm
Miniband edges 1-5 (meV): [ 61.25  66.53  84.47  93.62 238.13]
Well level = 76.469 meV; t1 = 12.578 meV; t2 = 3.606 meV
Site energies from well level: a = -3.50, b = 3.50 meV
Field drop per cell f = 16.000 meV = 0.016000 eV
Bloch period h/f = 0.2585 ps
Half trace of U(2 pi) = 0.55556
delta = 2.5000 meV
Rung distances: 5.0000 and 11.0000 meV
Chain levels near well level (meV): [57.969 62.969 73.969 78.969 89.969 94.969]
Example: formula minus chain, largest = 6.0e-12 meV
Levels in ten windows of length f: [2 2 2 2 2 2 2 2 2 2]
Lower rung 73.969 meV: main cell -1, weight there 0.9244, mean x -13.956 nm
Upper rung 78.969 meV: main cell 1, weight there 0.9244, mean x 13.956 nm
Share of an A site: lower 0.3597, upper 0.6403
Ladder states: largest equation residual = 4.7e-10 meV
Grid solution, six central levels (meV): [57.848 62.998 73.852 78.998 89.852 94.998]
Nearest two-site rungs (meV): [57.969 62.969 73.969 78.969 89.969 94.969]
Largest difference, grid minus two-site = 0.120 meV
Grid solution, same-ladder spacings (meV): [16. 16.]
Grid shift, step 0.1 to 0.05 nm = 0.0284 meV
Well wider by 0.28 nm (rough monolayer): level -4.82 meV
Nonparabolic mass (gap 1.5 eV): rung distance +0.735 meV
Temperature = 10 K; kT = 0.862 meV
In-plane energy kT, mass mismatch: rung distance -0.0117 meV
Escape to third miniband per Bloch period (WKB) = 4.0e-19
Escape width f*P/(2 pi) = 1.0e-18 meV
Scattering time (rough) 0.5 ps: hbar/tau = 1.32 meV
Electron-hole attraction at one cell length = 6.98 meV
Relative permittivity (rough) = 12.9
Carriers per cell = 1e+09 cm^-2: field step 0.140 kV/cm
In-plane Fermi energy at that density = 0.0357 meV
Field / rough breakdown field of 400 kV/cm = 0.025
```
